# L3 to L2 Branching and the Ground-State Spin-Orbit Expectation Value: a numerical check

```python
# Result under test: for 2p -> d absorption summed over polarizations,
#   B = I3/(I3+I2) = 2/3 + r/3,   I3/I2 = (2+r)/(1-r),   r = -X/n_h,
# X = <sum l.s> over d electrons (hbar^2), n_h = number of d holes,
# I3, I2 = intensities with a core hole of j = 3/2, 1/2.
# The rule requires that core-valence interaction does not mix the two j.
# Intensities are in units of the squared common radial dipole integral.
# Energies are in eV. Determinants are bit strings: bits 0-5 p, 6-15 d.
from functools import lru_cache
from itertools import combinations
import numpy as np
from sympy.physics.wigner import wigner_3j

orbitals = [(l, m, s) for l in (1, 2) for m in range(-l, l + 1)
            for s in (-1, 1)]
N = len(orbitals)
P, D = slice(0, 6), slice(6, 16)


@lru_cache(maxsize=None)
def gaunt(l, m, l2, m2, k):
    """Angular integral of a rank-k multipole between two orbitals."""
    value = (wigner_3j(l, k, l2, 0, 0, 0)
             * wigner_3j(l, k, l2, -m, m - m2, m2))
    return (-1) ** m * np.sqrt((2 * l + 1) * (2 * l2 + 1)) * float(value)


def basis(n_p, n_d):
    return [sum(1 << i for i in a + b)
            for a in combinations(range(6), n_p)
            for b in combinations(range(6, 16), n_d)]


def sign(det, i):
    return -1 if bin(det & ((1 << i) - 1)).count("1") % 2 else 1


def one_body(h, source, target):
    """Matrix of sum h[a,b] create(a) annihilate(b)."""
    place = {det: i for i, det in enumerate(target)}
    moves = [[(a, h[a, b]) for a in range(N) if abs(h[a, b]) > 1e-13]
             for b in range(N)]
    out = np.zeros((len(target), len(source)))
    for col, det in enumerate(source):
        for b in range(N):
            if det >> b & 1:
                rest = det ^ (1 << b)
                for a, value in moves[b]:
                    if not rest >> a & 1:
                        out[place[rest | (1 << a)], col] += (
                            value * sign(det, b) * sign(rest, a))
    return out


def repulsion(a, b, c, d, slater):
    (la, ma, sa), (lb, mb, sb) = orbitals[a], orbitals[b]
    (lc, mc, sc), (ld, md, sd) = orbitals[c], orbitals[d]
    if sa != sc or sb != sd or ma + mb != mc + md:
        return 0.0
    terms = slater.get((la, lb, lc, ld), {})
    return sum(R * gaunt(la, ma, lc, mc, k) * gaunt(ld, md, lb, mb, k)
               for k, R in terms.items())


def two_body(slater, states):
    pairs = list(combinations(range(N), 2))
    moves = {}
    for c, d in pairs:
        found = []
        for a, b in pairs:
            v = (repulsion(a, b, c, d, slater)
                 - repulsion(a, b, d, c, slater))
            if abs(v) > 1e-13:
                found.append((a, b, v))
        moves[c, d] = found
    place = {det: i for i, det in enumerate(states)}
    out = np.zeros((len(states), len(states)))
    for col, det in enumerate(states):
        occupied = [i for i in range(N) if det >> i & 1]
        for c, d in combinations(occupied, 2):
            if not moves[c, d]:
                continue
            one = det ^ (1 << c)
            two = one ^ (1 << d)
            s0 = sign(det, c) * sign(one, d)
            for a, b, v in moves[c, d]:
                if two >> a & 1 or two >> b & 1:
                    continue
                three = two | (1 << b)
                out[place[three | (1 << a)], col] += (
                    v * s0 * sign(two, b) * sign(three, a))
    return out


# One-electron matrices
ls = np.zeros((N, N))
cubic = np.zeros((N, N))
zeeman = np.zeros((N, N))
dipole = {q: np.zeros((N, N)) for q in (-1, 0, 1)}
for i, (l, m, s) in enumerate(orbitals):
    for j, (l2, m2, s2) in enumerate(orbitals):
        if l == l2:
            if i == j:
                ls[i, j] = m * s / 2
            if s == -s2 and m - m2 == s2:
                ls[i, j] = 0.5 * np.sqrt(l * (l + 1) - m * m2)
        if l == l2 == 2 and s == s2:
            if m == m2:
                cubic[i, j] = {0: 0.6, 1: -0.4, 2: 0.1}[abs(m)]
                zeeman[i, j] = m + s
            elif abs(m) == 2 and m == -m2:
                cubic[i, j] = 0.5
        if l == 2 and l2 == 1 and s == s2 and abs(m - m2) <= 1:
            dipole[m - m2][i, j] = gaunt(2, m, 1, m2, 1)
ls_p, ls_d = np.zeros((N, N)), np.zeros((N, N))
ls_p[P, P], ls_d[D, D] = ls[P, P], ls[D, D]

# Transition strength operators, built directly from dipole amplitudes
ev, vec = np.linalg.eigh(ls[P, P])
core_half = vec[:, ev < 0] @ vec[:, ev < 0].T
core_three = np.eye(6) - core_half
M2 = sum(r[D, P] @ core_half @ r[D, P].T for r in dipole.values())
M3 = sum(r[D, P] @ core_three @ r[D, P].T for r in dipole.values())
ev, vec = np.linalg.eigh(ls[D, D])
proj32 = vec[:, ev < 0] @ vec[:, ev < 0].T
proj52 = np.eye(10) - proj32
assert np.allclose(M2, 2 / 15 * (np.eye(10) - ls[D, D]), atol=1e-12)
assert np.allclose(M3, 0.4 * proj52 + proj32 / 15, atol=1e-12)
assert np.allclose(M2 + M3, 0.4 * np.eye(10), atol=1e-12)
print("strength per d3/2 hole: L2 %.6f, L3 %.6f"
      % (np.trace(M2 @ proj32) / 4, np.trace(M3 @ proj32) / 4))
print("strength per d5/2 hole: L2 %.6f, L3 %.6f"
      % (abs(np.trace(M2 @ proj52)) / 6, np.trace(M3 @ proj52) / 6))

# Energy-resolved rule from a Green function of low symmetry
rng = np.random.default_rng(7)
h_any = rng.normal(size=(10, 10))
h_any = (h_any + h_any.T) / 2
for energy in (-1.0, 0.3, 1.7):
    G = np.linalg.inv((energy + 0.2j) * np.eye(10) - h_any)
    mu2 = mu3 = 0.0
    for r in dipole.values():
        absorb = -(r[D, P].T @ G @ r[D, P]).imag / np.pi
        mu2 += np.trace(core_half @ absorb)
        mu3 += np.trace(core_three @ absorb)
    rho = -G.imag / np.pi
    r_E = np.trace(rho @ ls[D, D]) / np.trace(rho)
    assert abs(mu3 / (mu2 + mu3) - (2 + r_E) / 3) < 1e-11

# Correlated d5 model
ten_dq, zeta_d, field = 3.0, 0.4, 0.001
F2dd, F4dd = 2.5, 1.5
F2pd, G1pd, G3pd = 1.0, 0.8, 0.5
slater_dd = {(2, 2, 2, 2): {2: F2dd, 4: F4dd}}
direct, exchange = {2: F2pd}, {1: G1pd, 3: G3pd}
slater_pd = {(1, 2, 1, 2): direct, (2, 1, 2, 1): direct,
             (1, 2, 2, 1): exchange, (2, 1, 1, 2): exchange}
print("cubic splitting %.1f eV, zeta_d %.1f eV, field %.3f eV"
      % (ten_dq, zeta_d, field))
print("d-d F2 %.1f eV, F4 %.1f eV" % (F2dd, F4dd))
print("p-d F2 %.1f eV, G1 %.1f eV, G3 %.1f eV" % (F2pd, G1pd, G3pd))

initial, final = basis(6, 5), basis(5, 6)
n_h = 5
print("states: initial %d, final %d; d holes %d"
      % (len(initial), len(final), n_h))
h_static = ten_dq * cubic + field * zeeman
H_static = (one_body(h_static, initial, initial)
            + two_body(slater_dd, initial))
X_op = one_body(ls_d, initial, initial)
transition = {q: one_body(r, initial, final) for q, r in dipole.items()}
core_ls = one_body(ls_p, final, final)
P2 = (core_ls + 0.5 * np.eye(len(final))) / 1.5
assert np.allclose(P2 @ P2, P2, atol=1e-11)


def intensities(state):
    """Rows q = -1, 0, 1; columns I3, I2, from excited wave functions."""
    rows = []
    for q in (-1, 0, 1):
        excited = transition[q] @ state
        i2 = excited @ P2 @ excited
        rows.append((excited @ excited - i2, i2))
    return np.array(rows)


for trial in range(6):
    state = rng.normal(size=len(initial))
    state /= np.linalg.norm(state)
    I3, I2 = intensities(state).sum(axis=0)
    r_state = -(state @ X_op @ state) / n_h
    assert abs(I3 / (I3 + I2) - (2 + r_state) / 3) < 1e-11

print("zeta_d (eV), X (hbar^2), r, B, I3/I2, first-order 2+3r:")
for zeta in (0.1, 0.2, 0.4, 0.8):
    state = np.linalg.eigh(H_static + zeta * X_op)[1][:, 0]
    X = state @ X_op @ state
    r_value = -X / n_h
    I3, I2 = intensities(state).sum(axis=0)
    B = I3 / (I3 + I2)
    assert abs(B - (2 + r_value) / 3) < 1e-11
    assert abs(I3 / I2 - (2 + r_value) / (1 - r_value)) < 1e-9
    print("  %.1f  %.5f  %.5f  %.5f  %.4f  %.4f"
          % (zeta, X, r_value, B, I3 / I2, 2 + 3 * r_value))
    if zeta == zeta_d:
        ground, X0, r0, B0, I30, I20 = state, X, r_value, B, I3, I2

p32 = np.zeros((N, N))
p32[D, D] = proj32
holes32 = 4 - ground @ one_body(p32, initial, initial) @ ground
assert abs(holes32 - 0.4 * n_h * (1 - r0)) < 1e-10
assert abs(I20 - holes32 / 3) < 1e-10
print("main case zeta_d = %.1f eV:" % zeta_d)
print("  holes in d3/2 %.5f, in d5/2 %.5f" % (holes32, n_h - holes32))
print("  I3 %.5f, I2 %.5f (squared radial integral)" % (I30, I20))
print("  spin-orbit energy zeta_d*X %.5f eV" % (zeta_d * X0))
by_q = intensities(ground)
B_q = by_q[:, 0] / by_q.sum(axis=1)
assert np.ptp(B_q) > 0.01
print("  B for q=-1, 0, +1 alone: %.5f, %.5f, %.5f" % tuple(B_q))

# Full final-state diagonalization, without and with p-d interaction
H_final = one_body(h_static + zeta_d * ls_d, final, final)
H_final += two_body(slater_dd, final)
V = two_body(slater_pd, final)
excited = np.column_stack([transition[q] @ ground for q in (-1, 0, 1)])


def edge_fraction(H, vectors):
    """B from eigenstates below the core gap, and the size of that gap."""
    energy, states = np.linalg.eigh(H)
    weight = ((states.T @ vectors) ** 2).sum(axis=1)
    cut = 2 * len(energy) // 3
    return weight[:cut].sum() / weight.sum(), energy[cut] - energy[cut - 1]


B_free, gap = edge_fraction(H_final + 1000 * core_ls, excited)
assert gap > 100 and abs(B_free - B0) < 1e-9
print("B from full diagonalization, no p-d interaction: %.5f" % B_free)
upper = P2 @ excited
mixing = np.sum(upper * (V @ (excited - upper))) / np.sum(excited ** 2)
print("mixing element per unit intensity %.5f eV" % mixing)
print("core splitting (eV), gap (eV), B, B shift, first-order shift:")
for zeta_p in (1000.0, 200.0, 50.0):
    B_full, gap = edge_fraction(H_final + zeta_p * core_ls + V, excited)
    shift, first = B_full - B0, -2 * mixing / (1.5 * zeta_p)
    assert gap > 1
    if zeta_p == 1000.0:
        assert abs(shift / first - 1) < 0.1
    print("  %.0f  %.1f  %.5f  %.6f  %.6f"
          % (1.5 * zeta_p, gap, B_full, shift, first))

# Integration window holding only the t2g hole, independent electrons
h_one = (ten_dq * cubic + zeta_d * ls_d)[D, D]
levels, orbs = np.linalg.eigh(h_one)
hole = orbs[:, 5]
window3, window2 = hole @ M3 @ hole, hole @ M2 @ hole
B_window = window3 / (window3 + window2)
X_hole = hole @ ls[D, D] @ hole
X_occ = np.trace(orbs[:, :5].T @ ls[D, D] @ orbs[:, :5])
B_wrong = 2 / 3 - X_occ / 3
assert abs(B_window - (2 + X_hole) / 3) < 1e-11
assert abs(window2) < 1e-11 and B_wrong > 1.01
print("independent electrons: X %.5f hbar^2, r %.5f"
      % (X_occ, -X_occ / n_h))
print("t2g hole alone: l.s %.5f hbar^2, B %.5f" % (X_hole, B_window))
print("same window, misuse of occupied-state X: B %.5f" % B_wrong)

# Empty d shell: r = 0, so any departure comes from p-d interaction
start, end = basis(6, 0), basis(5, 1)
vectors = np.column_stack([one_body(r, start, end)[:, 0]
                           for r in dipole.values()])
core_end, V_end = one_body(ls_p, end, end), two_body(slater_pd, end)
B_off, gap_off = edge_fraction(5.0 * core_end, vectors)
B_on, gap_on = edge_fraction(5.0 * core_end + V_end, vectors)
assert abs(B_off - 2 / 3) < 1e-11
assert gap_on > 1 and B_on < 2 / 3 - 0.01
print("empty d shell, core splitting %.1f eV:" % gap_off)
print("  no p-d interaction: B %.5f, I3/I2 %.4f"
      % (B_off, B_off / (1 - B_off)))
print("  with p-d interaction: B %.5f, I3/I2 %.4f"
      % (B_on, B_on / (1 - B_on)))
print("finished without a failed check")
```

Running it gives:

```
strength per d3/2 hole: L2 0.333333, L3 0.066667
strength per d5/2 hole: L2 0.000000, L3 0.400000
cubic splitting 3.0 eV, zeta_d 0.4 eV, field 0.001 eV
d-d F2 2.5 eV, F4 1.5 eV
p-d F2 1.0 eV, G1 0.8 eV, G3 0.5 eV
states: initial 252, final 1260; d holes 5
zeta_d (eV), X (hbar^2), r, B, I3/I2, first-order 2+3r:
  0.1  -1.52150  0.30430  0.76810  3.3122  2.9129
  0.2  -1.90755  0.38151  0.79384  3.8505  3.1445
  0.4  -2.56046  0.51209  0.83736  5.1487  3.5363
  0.8  -3.44773  0.68955  0.89652  8.6633  4.0686
main case zeta_d = 0.4 eV:
  holes in d3/2 0.97581, in d5/2 4.02419
  I3 1.67473, I2 0.32527 (squared radial integral)
  spin-orbit energy zeta_d*X -1.02419 eV
  B for q=-1, 0, +1 alone: 0.82416, 0.83744, 0.84792
B from full diagonalization, no p-d interaction: 0.83736
mixing element per unit intensity 0.06634 eV
core splitting (eV), gap (eV), B, B shift, first-order shift:
  1500  1486.3  0.83728  -0.000088  -0.000088
  300  286.3  0.83692  -0.000442  -0.000442
  75  61.3  0.83561  -0.001759  -0.001769
independent electrons: X -2.39046 hbar^2, r 0.47809
t2g hole alone: l.s 1.00000 hbar^2, B 1.00000
same window, misuse of occupied-state X: B 1.46349
empty d shell, core splitting 7.5 eV:
  no p-d interaction: B 0.66667, I3/I2 2.0000
  with p-d interaction: B 0.61940, I3/I2 1.6274
finished without a failed check
```
